# Rejection Sampling of Inelastic Acoustic-Phonon Scattering in a Parabolic Band: verification in Python

```python
# RESULT UNDER TEST
# Inelastic acoustic scattering in a parabolic band E = k^2/(2 m), phonons w = s q:
#   density of phonon wavevector q:  q^2 N (absorption),  q^2 (N+1) (emission)
#   absorption: 2 max(0, ks-k) < q < 2 (k+ks);  emission: 0 < q < 2 (k-ks), k > ks
# with ks = m s and N = 1/(exp(s q/T)-1).  A proposal linear in q plus one
# rejection test samples both densities exactly.
# Symbols: m mass, s sound speed, T temperature as energy, D deformation potential,
# rho mass density, x = s q/T.  Atomic units inside, other units only for input/output.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaincc

rng = np.random.default_rng(12345)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10          # angstrom
VEL = const.physical_constants["atomic unit of velocity"][0]      # m/s
TIME = const.physical_constants["atomic unit of time"][0]         # s
KB = const.k / const.e / HARTREE                                  # hartree per K
RHO_UNIT = const.m_e / (BOHR * 1e-10)**3 * 1e-3                   # g/cm3

# rough typical values for electrons in silicon
mass, sound_ms, D_eV, rho_g, T_K, E_eV = 0.32, 9000.0, 9.0, 2.33, 77.0, 0.03
s0, D, rho = sound_ms / VEL, D_eV / HARTREE, rho_g / RHO_UNIT
T, E0 = KB * T_K, E_eV / HARTREE
k0, ks0 = np.sqrt(2 * mass * E0), mass * s0

# ---------- integrals of the phonon weights ----------
grid = np.linspace(0, 60, 12001)
bose = np.ones_like(grid)
bose[1:] = grid[1:] / np.expm1(grid[1:])                          # x/(e^x-1)
I_abs = CubicSpline(grid, grid * bose).antiderivative()
J_abs = CubicSpline(grid, grid**2 * bose).antiderivative()


def I_emi(x):
    return I_abs(x) + x**3 / 3


def limits(k, s, emit):
    ks = mass * s
    if emit:
        return np.zeros_like(k), 2 * np.maximum(k - ks, 0)
    return 2 * np.maximum(ks - k, 0), 2 * (k + ks)


def rate(k, s, emit):
    lo, hi = limits(k, s, emit)
    integral = I_emi if emit else I_abs
    pref = D**2 * mass / (4 * np.pi * rho * s * k) * (T / s)**3
    return pref * (integral(hi * s / T) - integral(lo * s / T))


def h_abs(x):
    safe = np.maximum(x, 1e-12)
    return safe / np.expm1(safe)


def h_emi(x):
    safe = np.maximum(x, 1e-12)
    return safe / (-np.expm1(-safe))


def propose(u, lo, hi):
    return np.sqrt(lo**2 + u * (hi**2 - lo**2))


def accept_probability(x, lo, hi, emit):
    return h_emi(x) / h_emi(hi) if emit else h_abs(x) / h_abs(lo)


def draw_q(k, s, emit):
    """Sample one q for every element of k; also return the number of trials."""
    lo, hi = (b * s / T for b in limits(k, s, emit))
    x = np.empty_like(k)
    pending = np.arange(k.size)
    trials = 0
    while pending.size:
        a, b = lo[pending], hi[pending]
        trial = propose(1 - rng.random(pending.size), a, b)
        ok = rng.random(pending.size) < accept_probability(trial, a, b, emit)
        x[pending[ok]] = trial[ok]
        trials += pending.size
        pending = pending[~ok]
    return x * T / s, trials


def cos_theta(k, q, s, emit):
    return (2 * mass * s + (q if emit else -q)) / (2 * k)


# ---------- independent road: integrate over final electron directions ----------
def final_direction_road(k, s, emit, n=300):
    """Golden rule in variables (k', phi); energy conservation by root finding."""
    node, wt = np.polynomial.legendre.leggauss(n)
    phi, wt = 0.5 * np.pi * (node + 1), 0.5 * np.pi * wt
    sign = -1.0 if emit else 1.0
    qs, parts = [], []
    for p, w in zip(phi, wt):
        def q_of(kp):
            return np.sqrt((kp - k)**2 + 4 * k * kp * np.sin(p / 2)**2)

        def mismatch(kp):
            return (kp - k) * (kp + k) / (2 * mass) - sign * s * q_of(kp)
        a, b = (k - 2 * mass * s, k) if emit else (k, k + 2 * mass * s)
        kp = brentq(mismatch, a * (1 - 1e-12), b * (1 + 1e-12), xtol=1e-18)
        q = q_of(kp)
        slope = kp / mass - sign * s * (kp - k * np.cos(p)) / q
        occ = 1 / np.expm1(s * q / T) + (1 if emit else 0)
        coupling = D**2 * q / (2 * rho * s) * occ
        parts.append(w * np.sin(p) * kp**2 * coupling / abs(slope) / (2 * np.pi))
        qs.append(q)
    return np.array(qs), np.array(parts)


mean_q, efficiency, boxes = {}, {}, {}
n_samples = 200000
for emit in (False, True):
    qs, parts = final_direction_road(k0, s0, emit)
    assert abs(parts.sum() / rate(k0, s0, emit) - 1) < 1e-6
    lo, hi = limits(k0, s0, emit)
    assert abs(qs.max() / hi - 1) < 1e-3 and qs.max() <= hi * (1 + 1e-9)
    assert qs.min() < 1e-3 * hi and lo == 0
    mean_q[emit] = (qs * parts).sum() / parts.sum()
    sample, trials = draw_q(np.full(n_samples, k0), s0, emit)
    err = sample.std() / np.sqrt(n_samples)
    assert abs(sample.mean() - mean_q[emit]) < 4.5 * err
    integral = I_emi if emit else I_abs
    xhi = hi * s0 / T
    cdf = integral(np.sort(sample) * s0 / T) / integral(xhi)
    rank = (np.arange(n_samples) + 0.5) / n_samples
    assert np.max(np.abs(cdf - rank)) < 2.2 / np.sqrt(n_samples)
    efficiency[emit] = 2 * integral(xhi) / xhi**2 / (h_emi(xhi) if emit else 1)
    assert abs(n_samples / trials - efficiency[emit]) < 0.005
    boxes[emit] = xhi

# subsonic electron: absorption window and absence of emission
k_slow = 0.5 * ks0
qs, parts = final_direction_road(k_slow, s0, False)
lo, hi = limits(k_slow, s0, False)
assert abs(parts.sum() / rate(k_slow, s0, False) - 1) < 1e-6
assert abs(qs.min() / lo - 1) < 1e-3 and abs(qs.max() / hi - 1) < 1e-3
kp, ph = np.meshgrid(np.linspace(0, 0.999, 300) * k_slow, np.linspace(0, np.pi, 300))
q_mesh = np.sqrt((kp - k_slow)**2 + 4 * kp * k_slow * np.sin(ph / 2)**2)
assert np.min(kp**2 - k_slow**2 + 2 * ks0 * q_mesh) > 0

# closed form of the absorption integral
for x in (0.3, 1.0, 5.0):
    z = mp.exp(-x)
    closed = (2 * mp.zeta(3) + x**2 * mp.log(1 - z) - 2 * x * mp.polylog(2, z)
              - 2 * mp.polylog(3, z))
    assert abs(float(mp.re(closed)) / I_abs(x) - 1) < 1e-7

# lower bound of the emission efficiency
for x in np.geomspace(0.01, 50, 60):
    assert 2 * I_emi(x) / (x**2 * h_emi(x)) > 2 / 3 - 1e-9

# ---------- final vectors conserve energy ----------
axis = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
side = np.cross(axis, [1.0, 0.0, 0.0])
side /= np.linalg.norm(side)
third = np.cross(axis, side)
for factor, emit in ((k0 / ks0, False), (k0 / ks0, True), (1.5, True), (0.5, False)):
    k = np.full(2000, factor * ks0)
    q, _ = draw_q(k, s0, emit)
    c = cos_theta(k, q, s0, emit)
    assert np.all(np.abs(c) <= 1 + 1e-10)
    sn = np.sqrt(np.maximum(1 - c**2, 0))
    az = 2 * np.pi * rng.random(k.size)
    qvec = q[:, None] * (c[:, None] * axis + (sn * np.cos(az))[:, None] * side
                         + (sn * np.sin(az))[:, None] * third)
    sign = -1 if emit else 1
    kvec = k[:, None] * axis + sign * qvec
    E_vec = (kvec**2).sum(axis=1) / (2 * mass)
    E_expected = k**2 / (2 * mass) + sign * s0 * q
    assert np.max(np.abs(E_vec - E_expected)) < 1e-9 * k[0]**2 / (2 * mass)


# ---------- net energy loss rate and the role of the limits ----------
def net_loss(k, s, exact=True):
    if exact:
        a_lo, a_hi = limits(k, s, False)
        e_hi = limits(k, s, True)[1]
    else:
        a_lo, a_hi, e_hi = 0.0, 2 * k, 2 * k
    xa, xb, xe = a_lo * s / T, a_hi * s / T, e_hi * s / T
    bracket = J_abs(xe) + xe**4 / 4 - J_abs(xb) + J_abs(xa)
    return D**2 * mass / (4 * np.pi * rho * s * k) * s * (T / s)**4 * bracket


def slow_sound_loss(k):
    return 2 * D**2 * mass**2 * k / (np.pi * rho) * (k**2 / (2 * mass) - 2 * T)


def elastic_rate(k, s):
    return D**2 * mass * k * T / (np.pi * rho * s**2)


s_small = s0 / 20
assert abs(net_loss(k0, s_small) / slow_sound_loss(k0) - 1) < 2e-3
k_cool = np.sqrt(2 * mass * T)                       # energy T: must gain energy
assert abs(net_loss(k_cool, s_small) / slow_sound_loss(k_cool) - 1) < 5e-3
assert net_loss(k_cool, s0) < 0 < net_loss(k_cool, s0, exact=False)
both_small = rate(k0, s_small, False) + rate(k0, s_small, True)
assert abs(both_small / elastic_rate(k0, s_small) - 1) < 2e-3


def maxwell_average(function):
    top = np.sqrt(2 * mass * 40 * T)

    def weight(k):
        return k**2 * np.exp(-k**2 / (2 * mass * T))
    total, norm = 0.0, 0.0
    for a, b in ((1e-6 * ks0, ks0), (ks0, 8 * ks0), (8 * ks0, top)):
        node, wt = np.polynomial.legendre.leggauss(200)
        kk, ww = a + (b - a) * (node + 1) / 2, wt * (b - a) / 2
        total += np.sum(ww * weight(kk) * function(kk))
        norm += np.sum(ww * weight(kk))
    return total / norm


balance_exact = maxwell_average(lambda k: net_loss(k, s0))
balance_common = maxwell_average(lambda k: net_loss(k, s0, exact=False))
assert balance_common > 0 and abs(balance_exact) < 1e-5 * balance_common

# ---------- ensemble must reach the Maxwell distribution ----------
n_el, burn, keep = 10000, 250, 250
energy = np.full(n_el, E0)
sum_w, sum_wE, sum_tail = np.zeros(n_el), np.zeros(n_el), np.zeros(n_el)
for step in range(burn + keep):
    k = np.sqrt(2 * mass * energy)
    ga, ge = rate(k, s0, False), rate(k, s0, True)
    if step >= burn:
        dwell = 1 / (ga + ge)
        sum_w += dwell
        sum_wE += dwell * energy
        sum_tail += dwell * (energy > 2 * T)
    emits = rng.random(n_el) * (ga + ge) < ge
    for emit in (False, True):
        pick = np.flatnonzero(emits == emit)
        q, _ = draw_q(k[pick], s0, emit)
        energy[pick] += (-1 if emit else 1) * s0 * q
    assert energy.min() > 0


def ratio_and_error(top):
    value = top.sum() / sum_w.sum()
    return value, np.std(top - value * sum_w) * np.sqrt(n_el) / sum_w.sum()


mc_E, mc_E_err = ratio_and_error(sum_wE)
mc_tail, mc_tail_err = ratio_and_error(sum_tail)
tail_exact = gammaincc(1.5, 2.0)
assert mc_E_err < 0.01 * T and abs(mc_E - 1.5 * T) < 4.5 * mc_E_err
assert mc_tail_err < 0.01 and abs(mc_tail - tail_exact) < 4.5 * mc_tail_err

# ---------- one emission event from given random numbers ----------
u1, u2 = 0.36, 0.50
x_event = float(propose(u1, 0.0, boxes[True]))
p_event = float(accept_probability(x_event, 0.0, boxes[True], True))
assert u2 < p_event
q_event = x_event * T / s0
c_event = cos_theta(k0, q_event, s0, True)
E_event = E0 - s0 * q_event
turn_event = (k0 - q_event * c_event) / np.sqrt(2 * mass * E_event)

# ---------- size of neglected effects (rough typical inputs) ----------
# intervalley phonons: energy eV, coupling eV/angstrom, number of final valleys
valley_phonons = [(0.012, 0.5, 1), (0.0185, 0.8, 1), (0.061, 11.0, 1),
                  (0.019, 0.3, 4), (0.047, 2.0, 4), (0.059, 2.0, 4)]


def intervalley_rate(E):
    total = 0.0
    for w_eV, c_eVA, n_valley in valley_phonons:
        w, c = w_eV / HARTREE, c_eVA * BOHR / HARTREE
        occ = 1 / np.expm1(w / T)
        for E_fin, factor in ((E + w, occ), (E - w, occ + 1)):
            if E_fin > 0:
                k_fin = np.sqrt(2 * mass * E_fin)
                total += n_valley * c**2 * factor * mass * k_fin / (2 * np.pi * rho * w)
    return total


ga, ge = float(rate(k0, s0, False)), float(rate(k0, s0, True))
E_hot = 0.10 / HARTREE
k_hot = np.sqrt(2 * mass * E_hot)
hot_acoustic = float(rate(k_hot, s0, False) + rate(k_hot, s0, True))
shear_eV, transverse_ms = 9.0, 5300.0
angle_mean = quad(lambda c: c**2 * (1 - c**2), 0, 1)[0]
transverse = (shear_eV / D_eV)**2 * angle_mean * (sound_ms / transverse_ms)**2
m_long, m_trans = 0.92, 0.19


def top_phonon(m):
    return 2 * (np.sqrt(2 * m * E0) + m * s0) * s0 * HARTREE


alpha, lattice = 0.5, 5.43
nonpar = (1 + 2 * alpha * E_eV) * np.sqrt(1 + alpha * E_eV) - 1
q_top = 2 * (k0 + ks0)
arg = q_top / BOHR * lattice / 4
dispersion = 1 - np.sin(arg) / arg
density_cm3, eps = 1e14, 11.7
dens = density_cm3 * (BOHR * 1e-8)**3
screen2 = 4 * np.pi * dens / (eps * T)


def coulomb_part(t):                                  # t = ln(1 - cos(angle))
    u = np.exp(t)
    amplitude = 2 * mass / (eps * (screen2 + 2 * k0**2 * u))
    return 2 * np.pi * u * amplitude**2 * u


sigma = quad(coulomb_part, np.log(1e-12), np.log(2), limit=200)[0]
impurity = dens * k0 / mass * sigma
N_c = 2 * 6 * (mass * T / (2 * np.pi))**1.5
peak = -minimize_scalar(lambda x: -x**2 / np.expm1(x), bounds=(0.5, 3),
                        method="bounded").fun
x_cold, x_room = q_top * s0 / (KB * 4), q_top * s0 / (KB * 300)
lin_cold, flat_cold = 2 * I_abs(x_cold) / x_cold**2, I_abs(x_cold) / (peak * x_cold)


def show(label, value, unit="", digits=4):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


show("mass", mass, "electron masses")
show("sound speed", sound_ms, "m/s")
show("deformation potential", D_eV, "eV")
show("mass density", rho_g, "g/cm3")
show("lattice temperature", T_K, "K")
show("thermal energy kT", T * HARTREE, "eV")
show("electron energy", E_eV, "eV")
show("electron wavevector k", k0 / BOHR, "1/angstrom")
show("sonic wavevector ks", ks0 / BOHR, "1/angstrom")
show("energy at k = ks", ks0**2 / (2 * mass) * HARTREE, "eV")
show("absorption upper limit of q", q_top / BOHR, "1/angstrom")
show("emission upper limit of q", 2 * (k0 - ks0) / BOHR, "1/angstrom")
show("absorption upper limit of x", boxes[False])
show("emission upper limit of x", boxes[True])
show("absorption rate", ga / TIME, "1/s")
show("emission rate", ge / TIME, "1/s")
show("probability that event is emission", ge / (ga + ge))
show("total rate / elastic rate", (ga + ge) / elastic_rate(k0, s0))
show("mean absorbed phonon energy", mean_q[False] * s0 * HARTREE, "eV")
show("mean emitted phonon energy", mean_q[True] * s0 * HARTREE, "eV")
show("absorption acceptance efficiency", efficiency[False])
show("emission acceptance efficiency", efficiency[True])
show("event: first random number", u1)
show("event: second random number", u2)
show("event: proposed x", x_event)
show("event: acceptance probability", p_event)
show("event: q", q_event / BOHR, "1/angstrom")
show("event: cosine between k and q", c_event)
show("event: phonon energy", s0 * q_event * HARTREE, "eV")
show("event: final electron energy", E_event * HARTREE, "eV")
show("event: cosine between k and k'", turn_event)
show("net loss, exact limits", net_loss(k0, s0) * HARTREE / TIME, "eV/s")
show("net loss, slow-sound formula", slow_sound_loss(k0) * HARTREE / TIME, "eV/s")
show("net loss, common limit 2k", net_loss(k0, s0, False) * HARTREE / TIME, "eV/s")
show("Maxwell mean loss, common limit", balance_common * HARTREE / TIME, "eV/s")
show("Maxwell mean loss, exact / common", balance_exact / balance_common, "", 2)
show("ensemble mean energy", mc_E * HARTREE, "eV")
show("its standard error", mc_E_err * HARTREE, "eV", 2)
show("three halves kT", 1.5 * T * HARTREE, "eV")
show("ensemble fraction above 2kT", mc_tail)
show("its standard error", mc_tail_err, "", 2)
show("Maxwell fraction above 2kT", tail_exact)
show("intervalley / acoustic rate at 0.03 eV", intervalley_rate(E0) / (ga + ge), "", 2)
show("intervalley / acoustic rate at 0.10 eV",
     intervalley_rate(E_hot) / hot_acoustic, "", 2)
show("transverse / longitudinal rate, rough", transverse, "", 2)
show("top phonon energy, mass 0.92", top_phonon(m_long), "eV", 3)
show("top phonon energy, mass 0.32", top_phonon(mass), "eV", 3)
show("top phonon energy, mass 0.19", top_phonon(m_trans), "eV", 3)
show("nonparabolic rise of state density", nonpar, "", 2)
show("dispersion drop of top phonon energy", dispersion, "", 2)
show("carrier and impurity density", density_cm3, "1/cm3")
show("impurity momentum rate / acoustic rate", impurity / (ga + ge), "", 2)
show("density / effective density of states", dens / N_c, "", 2)
show("absorption upper limit of x at 300 K", x_room, "", 3)
show("absorption upper limit of x at 4 K", x_cold, "", 3)
show("linear-envelope absorption efficiency at 4 K", lin_cold, "", 2)
show("flat-envelope absorption efficiency at 4 K", flat_cold, "", 2)
print("finished without a failed check")
```

It prints:

```
mass: 0.32 electron masses
sound speed: 9000 m/s
deformation potential: 9 eV
mass density: 2.33 g/cm3
lattice temperature: 77 K
thermal energy kT: 0.006635 eV
electron energy: 0.03 eV
electron wavevector k: 0.0502 1/angstrom
sonic wavevector ks: 0.002488 1/angstrom
energy at k = ks: 7.369e-05 eV
absorption upper limit of q: 0.1054 1/angstrom
emission upper limit of q: 0.09542 1/angstrom
absorption upper limit of x: 0.9407
emission upper limit of x: 0.8519
absorption rate: 1.852e+11 1/s
emission rate: 2.76e+11 1/s
probability that event is emission: 0.5985
total rate / elastic rate: 0.9917
mean absorbed phonon energy: 0.003978 eV
mean emitted phonon energy: 0.003887 eV
absorption acceptance efficiency: 0.7229
emission acceptance efficiency: 0.8844
event: first random number: 0.36
event: second random number: 0.5
event: proposed x: 0.5111
event: acceptance probability: 0.8597
event: q: 0.05725 1/angstrom
event: cosine between k and q: 0.6198
event: phonon energy: 0.003391 eV
event: final electron energy: 0.02661 eV
event: cosine between k and k': 0.3112
net loss, exact limits: 3.364e+08 eV/s
net loss, slow-sound formula: 3.456e+08 eV/s
net loss, common limit 2k: 6.198e+08 eV/s
Maxwell mean loss, common limit: 1.455e+08 eV/s
Maxwell mean loss, exact / common: 9.3e-12
ensemble mean energy: 0.009994 eV
its standard error: 3e-05 eV
three halves kT: 0.009953 eV
ensemble fraction above 2kT: 0.2635
its standard error: 0.0013
Maxwell fraction above 2kT: 0.2615
intervalley / acoustic rate at 0.03 eV: 0.21
intervalley / acoustic rate at 0.10 eV: 5.3
transverse / longitudinal rate, rough: 0.38
top phonon energy, mass 0.92: 0.0109 eV
top phonon energy, mass 0.32: 0.00624 eV
top phonon energy, mass 0.19: 0.00476 eV
nonparabolic rise of state density: 0.038
dispersion drop of top phonon energy: 0.0034
carrier and impurity density: 1e+14 1/cm3
impurity momentum rate / acoustic rate: 0.01
density / effective density of states: 2.8e-05
absorption upper limit of x at 300 K: 0.241
absorption upper limit of x at 4 K: 18.1
linear-envelope absorption efficiency at 4 K: 0.015
flat-envelope absorption efficiency at 4 K: 0.2
finished without a failed check
```
